# The unfilled area around a particle under a pressed template

**The claim.** A thin plate template of bending stiffness $D$ is pressed by a uniform net pressure $p$ towards a rigid flat wafer. A small particle holds it up by $\delta$ at one point. The template then stays clear of the wafer out to the radius

$$a=\left(\frac{64\,D\,\delta}{p}\right)^{1/4}.$$

The comments below take the claim apart in the order in which it is proved.

## Comment 1. What the words stand for

The reference plane is the plane in which the underside of the template lies where the imprint is closed. The wafer with its closed resist layer is treated as rigid up to this plane. Let $w(r)\ge 0$ be the height of the underside above it, at distance $r$ from the particle. "Unfilled" means $w>0$.

The premises are these:

- The template is a thin, flat, linearly elastic plate, isotropic in its plane, with small slopes and no stretching of its mid-plane.
- The pressure $p$ is the pressure on the back minus the pressure in the gap, with the weight of the template included. It is uniform.
- The wafer can push on the template but cannot pull. There is no adhesion and no friction.
- The particle acts as an upward point force $P$.
- The height $\delta=w(0)$ is the excess height under load. If the particle, the template and the wafer are locally rigid, it equals the excess height of the particle itself. Otherwise the local compression has already been subtracted.
- The template reaches beyond $r=a$ on all sides.

Heights and forces count as positive upwards.

## Comment 2. "The plate equation gives the shape"

With an upward load $f$ per area, the plate equation is $D\nabla^4w=f$. In the open region $f$ consists of $-p$ and the point force $P$. Integrating over a disc of radius $r<a$ and using the divergence theorem gives

$$2\pi r\,D\,\frac{d}{dr}\nabla^2 w=P-\pi r^2p .$$

Division by $2\pi rD$ and one integration give

$$\nabla^2w=\frac{P}{2\pi D}\ln\frac ra-\frac{p\,r^2}{4D}+c .$$

Since $\nabla^2w=\frac1r\frac{d}{dr}(r\,w')$, multiplication by $r$ and a second integration give $r\,w'$ up to a constant. That constant is zero, because a finite slope at the particle makes $r\,w'$ vanish at $r=0$. A last integration, with $w(0)=\delta$, gives

$$w=\delta+B\,r^2+C\,r^2\ln\frac ra-q\,r^4,\qquad C=\frac{P}{8\pi D},\quad q=\frac{p}{64D}.$$

The 64 of the claim enters here: $\nabla^4r^4=64$. Three quantities are still unknown, namely $B$, $C$ and $a$. Three conditions are therefore needed at the edge.

## Comment 3. "The plate meets the wafer smoothly"

For $r\ge a$ the plate lies flat, so $w=0$ there. A jump in $w$ would be a tear and a jump in $w'$ would be a kink, which has infinite bending energy. Hence $w(a)=0$ and $w'(a)=0$:

$$\delta+Ba^2-qa^4=0,\qquad 2B+C-4qa^2=0.$$

For any trial radius $a$ these two equations give

$$B=qa^2-\frac{\delta}{a^2},\qquad C=2qa^2+\frac{2\delta}{a^2}.$$

So far each radius has its own shape, that of a plate clamped at $r=a$. Nothing has yet selected one of them.

## Comment 4. "The edge moment vanishes"

The second derivative of the trial shape at the edge is

$$w''(a)=2B+3C-12qa^2=4\left(\frac{\delta}{a^2}-qa^2\right).$$

With the sign convention that curvature and moment have equal signs, the radial bending moment per length is $D(w''+\nu w'/r)$, where $\nu$ is the in-plane Poisson ratio. At the edge $w'=0$, so the moment is $D\,w''(a)$ and $\nu$ drops out.

Two arguments exclude a nonzero value.

*Suppose $w''(a)>0$.* The flat part of the plate carries no moment. The moment would have to jump at $r=a$, and the wafer would have to supply a couple concentrated on that circle. A finite pushing force within a distance $\varepsilon$ of the circle has a couple of at most the force times $\varepsilon$, which tends to zero. A finite couple at vanishing distance needs a push and a pull that both grow without bound. The pull is ruled out by the premises.

*Suppose $w''(a)<0$.* Since $w(a)=w'(a)=0$, the height just inside the edge is close to $\tfrac12w''(a)(r-a)^2<0$. The template would pass through the wafer.

What remains is $w''(a)=0$, that is, $\delta=qa^4$. Inserting $q=p/(64D)$ gives

$$a^4=\frac{64D\delta}{p},$$

which is the claim.

## Comment 5. "Minimise the energy over $a$"

This recipe needs care. Take the energy of the trial shapes of Comment 3, made up of bending energy and work against the pressure:

$$U(a)=\pi D\int_0^a(\nabla^2w)^2\,r\,dr+2\pi p\int_0^a w\,r\,dr .$$

The term with the product of the two principal curvatures is absent. Its integral is proportional to $\int_0^a w''w'\,dr=\tfrac12[w'^2]_0^a$, which is zero because $w'$ vanishes at both ends.

Set $x=r/a$, $g=\delta/a^2$ and $k=qa^2$. Then

$$\nabla^2w=12k+4g+8(k+g)\ln x-16kx^2,$$

and the integrals are

$$\int_0^1(\nabla^2w)^2x\,dx=8g^2+\tfrac83k^2,\qquad \int_0^1\frac{w}{a^2}\,x\,dx=\frac g8-\frac k{24}.$$

With $p=64Dq$ the energy becomes

$$U(a)=\pi D\left(\frac{8\delta^2}{a^2}+16\,q\,a^2\delta-\frac83\,q^2a^6\right).$$

Its derivative at fixed $\delta$ is a negative square:

$$\frac{dU}{da}=-16\pi D\,a\left(\frac{\delta}{a^2}-qa^2\right)^2=-\pi D\,a\,[w''(a)]^2 .$$

The energy falls on both sides of the correct radius and has a horizontal inflection there. A search for a minimum among the clamped shapes therefore finds none. The shapes with larger $a$ have lower energy because they pass through the wafer. The condition $w\ge0$ removes them, and the correct radius is the end point of the permitted range.

## Comment 6. "The shape follows"

With $\delta=qa^4$ the coefficients become $B=0$ and $C=4\delta/a^2$. The height is

$$w=\delta\left(1-x^4+4x^2\ln x\right),\qquad x=\frac ra .$$

It must be checked that this shape stays above the wafer. Its slope is

$$\frac{dw}{dx}=4\delta x\left(1-x^2+\ln x^2\right).$$

For $0<x<1$ the inequality $\ln y<y-1$ with $y=x^2$ makes the bracket negative. The height thus falls steadily from $\delta$ to zero, and it is positive everywhere inside the edge.

At $x=1$ the value and the first two derivatives vanish, and the third derivative is $-16\delta$. Near the edge, to leading order,

$$w\simeq\frac83\,\delta\,(1-x)^3 .$$

The gap closes as the cube of the distance from the edge. The radius at which the gap passes a given small height is therefore smaller than $a$, and it has to be found from the full shape.

The volume of the gap follows by integration:

$$V=2\pi a^2\int_0^1w\,x\,dx=\frac{\pi a^2\delta}{6}.$$

## Comment 7. "The particle carries the load"

It carries half of the load on the open disc. From $C=P/(8\pi D)$ and $C=4qa^2$,

$$P=32\pi D\,q\,a^2=\frac{\pi a^2p}{2}.$$

The energy gives the same force: $\partial U/\partial\delta$ at fixed $a$ is $8\pi DC$, the force that does the work when the particle is raised.

The other half is carried by the wafer at the edge of the open region. Let $F$ be the upward force per length on the circle $r=a$. Balance of the disc, $\pi a^2p=P+2\pi aF$, gives

$$F=\frac{pa}{4}.$$

This is a push, as the premises require. Further out the plate is flat, and the wafer returns the pressure $p$. The ring force is a sharp line because the plate model has no shear deformation and the wafer is rigid.

## Comment 8. "By symmetry the edge is a circle"

A circular solution has been constructed. It remains to exclude other outlines. Let $v=w+\eta$ be any other shape of the template with $v\ge0$ and $v(0)=\delta$. The reactions found above are the point force $P$, the line force $F$ and the pressure $p$ beyond the edge. Since the moment has no jump, no further reaction appears in $D\nabla^4w$. The flat outer part has neither moment nor shear, so the rim of the template adds nothing. The total energy then changes by

$$\Delta U=\mathcal B[\eta]+P\,\eta(0)+F\oint_{r=a}\eta\,ds+p\int_{r>a}\eta\,dA,$$

where $\mathcal B[\eta]$ is the bending energy of the shape $\eta$.

The first term is not negative for $D>0$ and $|\nu|<1$. The second is zero because both shapes have the height $\delta$ at the particle. In the last two $w=0$, so $\eta=v\ge0$. Hence $\Delta U\ge0$.

If $\Delta U=0$, then $\mathcal B[\eta]=0$ and $\eta$ has no curvature, so it is a tilted plane. It passes through zero at the particle and is nowhere negative on the circle, which forces the tilt to vanish. The circular shape is the unique state of least energy, whatever the outline of the template beyond $r=a$.

## Comment 9. "Insert $D$ for silicon"

Silicon is cubic, and the derivation needs a plate that is isotropic in its plane. A plate with (111) faces meets this premise, as the following steps show.

Let $s_{11}$, $s_{12}$ and $s_{44}$ be the compliances in the cube axes:

$$s_{11}=\frac{C_{11}+C_{12}}{(C_{11}-C_{12})(C_{11}+2C_{12})},\quad s_{12}=\frac{-C_{12}}{(C_{11}-C_{12})(C_{11}+2C_{12})},\quad s_{44}=\frac1{C_{44}}.$$

With $s=s_{11}-s_{12}-\tfrac12s_{44}$ the elastic energy per volume under a stress $\sigma$ is

$$u=\tfrac12\Big[s_{12}(\mathrm{tr}\,\sigma)^2+\tfrac12s_{44}\,\sigma\!:\!\sigma+s\sum_{m=1}^3\sigma_{mm}^2\Big],$$

where $\sigma_{mm}$ are the normal stresses along the cube axes. The first two terms do not depend on direction.

In a thin plate the stress has in-plane components $\sigma_x,\sigma_y,\tau$. The cube axes project onto the (111) plane as three vectors of length $\sqrt{2/3}$, at angles $\theta_m$ that differ by a third of a turn. Hence

$$\sigma_{mm}=\tfrac23\Big[\tfrac{\sigma_x+\sigma_y}2+\tfrac{\sigma_x-\sigma_y}2\cos2\theta_m+\tau\sin2\theta_m\Big].$$

In the sum of the squares the terms that depend on the orientation cancel:

$$\sum_m\sigma_{mm}^2=\tfrac13(\sigma_x+\sigma_y)^2+\tfrac23\Big[\tfrac14(\sigma_x-\sigma_y)^2+\tau^2\Big].$$

The right side contains the two invariants of a plane stress, so the plate is isotropic in its plane. Reading off the coefficients of $\sigma_x^2$ and $\sigma_x\sigma_y$ gives

$$\frac1E=s_{11}-\frac s2,\qquad -\frac{\nu}{E}=s_{12}+\frac s6 .$$

In bending, the in-plane strain is the distance from the mid-plane times the curvature. Integrating the plane-stress energy over the thickness $t$ gives

$$D=\frac{E\,t^3}{12(1-\nu^2)} .$$

## Comment 10. "The particle size matters little"

The claim gives $a\propto\delta^{1/4}$, $a\propto p^{-1/4}$ and, through $D\propto t^3$, $a\propto t^{3/4}$. A particle with 16 times the loaded height doubles the radius. Halving the radius by pressure takes 16 times the pressure; halving it by thickness takes a plate thinner by the factor $2^{4/3}$. The lost area is

$$\pi a^2=8\pi\sqrt{\frac{D\delta}{p}} .$$

It grows as $t^{3/2}$ and as the square root of the loaded height.

## Comment 11. A silicon template in numbers

A silicon template with (111) faces is 500 µm thick and is pressed at 200 kPa. A particle holds it up by 200 nm under load. The compiled elastic constants (Oses 2018) are $C_{11}$ = 165.64 GPa, $C_{12}$ = 63.94 GPa and $C_{44}$ = 79.51 GPa.

| Quantity | Value |
|---|---|
| In-plane modulus $E$ | 169 GPa |
| In-plane Poisson ratio $\nu$ | 0.262 |
| Bending stiffness $D$ | 1.89 N m |
| Radius of the open region $a$ | 3.32 mm |
| Lost area $\pi a^2$ | 34.5 mm² |
| Gap at $r=a/2$ | 48.9 nm |
| Radius at which the gap is 10 nm | 2.39 mm |
| Force on the particle $P$ | 3.45 N |

The ratio $a/t$ is 6.63, and $\delta/t$ is 4.00 × 10⁻⁴. The values are those of the thin-plate model.

The force explains why $\delta$ was defined under load. On a grain as wide as it is high, with a diameter of 200 nm, the mean pressure would be 1.10 × 10⁵ GPa. This exceeds $C_{11}$ of silicon, so linear elasticity would give a compressive strain above one in uniaxial compression along a cube axis. Such a grain is not a locally rigid support between silicon faces.

For an assumed mean bearing pressure of 5 GPa, the force needs a footprint of radius $\sqrt{P/(\pi p_b)}$ = 14.8 µm, where $p_b$ is the bearing pressure. This is less than a hundredth of $a$, in keeping with the point-force premise. The unloaded excess height of the particle is then larger than 200 nm by the local compression of particle, template and wafer. The radius of 3.32 mm belongs to the height that remains.